# Why InGaAs keeps two mean bond lengths: verification in Python

```python
"""
Result under test: in a random In(x)Ga(1-x)As crystal the mean In-As and Ga-As
bond lengths differ by epsilon*(difference of natural lengths), where epsilon
depends on kappa = k_b/k_s and tends to 1 when bond angles are soft.
  k_s : bond-stretching stiffness (eV/A^2)
  k_b : angle stiffness; an angle change t costs k_b*d^2*t^2/2
  d   : composition-averaged natural bond length (A)
  L   : natural length of a bond; B, C' : bulk modulus, (C11-C12)/2
Every cation has four bonds; bond i joins the cation of cell R to the anion
of cell R - a_i (a_0 = 0, a_1..a_3 primitive fcc vectors).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.special import erfc

TET = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
COL = np.arange(4)
GPA = 1e9 * 1e-30 / sc.e               # GPa -> eV/A^3

# rough typical inputs, order (GaAs, InAs)
x_in = 0.53
L_nat = np.array([2.45, 2.62])
B_bin = np.array([75.0, 58.0])
C_bin = np.array([33.0, 19.0])
B_avg, C_avg = B_bin.mean(), C_bin.mean()
dL = L_nat[1] - L_nat[0]
d = (1 - x_in) * L_nat[0] + x_in * L_nat[1]


def stiffness(bulk, shear):
    return (4 * np.sqrt(3) * d * bulk * GPA,
            4 * d * shear * GPA / (3 * np.sqrt(3)))


k_s, k_b = stiffness(B_avg, C_avg)
kappa = k_b / k_s


def network(n):
    """Anion neighbours of each cation, and cation neighbours of each anion."""
    idx = np.arange(n**3).reshape(n, n, n)
    to_an = [idx] + [np.roll(idx, 1, axis=a) for a in range(3)]
    to_cat = [idx] + [np.roll(idx, -1, axis=a) for a in range(3)]
    return (np.stack([t.ravel() for t in to_an], axis=1),
            np.stack([t.ravel() for t in to_cat], axis=1))


def bend_part(n, w):
    c = n @ n.transpose(0, 2, 1) + 1 / 3
    c[:, COL, COL] = 0
    wc = w * c
    return 0.25 * np.sum(wc * c), wc @ n, np.sum(c**2)


def energy(uc, ua, ideal, net, L, ks, kb_c, kb_a):
    """Full nonlinear energy and its derivative by the bond vectors."""
    to_an, to_cat = net
    v = ideal + ua[to_an] - uc[:, None]
    r = np.sqrt(np.sum(v * v, axis=2))
    n = v / r[..., None]
    e_s = 0.5 * np.sum(ks * (r - L)**2)
    w = 9 / 8 * d**2
    e_c, g_c, q_c = bend_part(n, w * kb_c)
    e_a, g_a, q_a = bend_part(n[to_cat, COL], w * kb_a)
    gn = g_c + g_a[to_an, COL]
    gv = (gn - np.sum(gn * n, axis=2)[..., None] * n) / r[..., None]
    gv += (ks * (r - L))[..., None] * n
    rms = np.sqrt(9 / 8 * (q_c + q_a) / (24 * len(uc)))
    return e_s, e_c + e_a, gv, r, rms


def relax(net, L, ks, kb_c, kb_a, ideal, unit, free_cell):
    """Minimize over all atoms and, if asked, over the lattice constant."""
    m = len(net[0])
    s_unit = unit / (d * np.sqrt(4 * m))

    def split(y):
        u = unit * y[:-1].reshape(2, m, 3)
        return u[0], u[1], s_unit * y[-1]

    def fun(y):
        uc, ua, s = split(y)
        e_s, e_b, gv, _, _ = energy(uc, ua, ideal * (1 + s), net, L,
                                    ks, kb_c, kb_a)
        g = np.empty_like(y)
        g[:3 * m] = -gv.sum(axis=1).ravel() / unit
        g[3 * m:-1] = gv[net[1], COL].sum(axis=1).ravel() / unit
        g[-1] = np.sum(gv * ideal) * s_unit / unit**2 if free_cell else 0.0
        return (e_s + e_b) / unit**2, g

    res = minimize(fun, np.zeros(6 * m + 1), jac=True, method="L-BFGS-B",
                   options=dict(maxcor=20, ftol=0.0, gtol=3e-5, maxiter=4000))
    assert np.max(np.abs(fun(res.x)[1])) < 1e-3
    uc, ua, s = split(res.x)
    e_s, e_b, _, r, rms = energy(uc, ua, ideal * (1 + s), net, L,
                                 ks, kb_c, kb_a)
    return dict(r=r, stretch=e_s, bend=e_b, s=s, angle=rms)


def k_matrices(kap, n, shift):
    """Bond-stretch matrix R(k) and stiffness M(k)/k_s on an n^3 mesh."""
    g = (np.arange(n) + shift) / n
    q = np.stack(np.meshgrid(g, g, g, indexing="ij"), axis=-1).reshape(-1, 3)
    if shift == 0:
        q = q[1:]                      # uniform mode: cell is held fixed
    ph = np.exp(-2j * np.pi * np.hstack([np.zeros((len(q), 1)), q]))
    eye = np.eye(3)
    at_cat = np.zeros((len(q), 4, 3, 6), complex)
    at_an = np.zeros_like(at_cat)
    at_cat[..., :3] = -eye
    at_cat[..., 3:] = ph[:, :, None, None] * eye
    at_an[..., :3] = -ph.conj()[:, :, None, None] * eye
    at_an[..., 3:] = eye
    R = np.einsum("ia,kiab->kib", TET, at_cat)
    rows = []
    for D in (at_cat, at_an):
        for i in range(4):
            for j in range(i):
                rows.append((TET[j] + TET[i] / 3) @ D[:, i]
                            + (TET[i] + TET[j] / 3) @ D[:, j])
    T = np.stack(rows, axis=1)
    M = (R.conj().transpose(0, 2, 1) @ R
         + kap * 9 / 8 * T.conj().transpose(0, 2, 1) @ T)
    return R, M


def epsilon(kap, n=16, shift=0.5):
    R, M = k_matrices(kap, n, shift)
    G = R @ np.linalg.solve(M, R.conj().transpose(0, 2, 1))
    return G.sum().real / (4 * n**3)


# ---- elastic relations against finite strains of the full energy
net2 = network(2)
zero2 = np.zeros((8, 3))
vol = 8 * 16 * d**3 / (3 * np.sqrt(3))
eta = 1e-4


def strained(diag):
    out = 0.0
    for sign in (1, -1):
        e = energy(zero2, zero2, d * TET * (1 + sign * np.array(diag)),
                   net2, d, k_s, k_b, k_b)
        out += 0.5 * (e[0] + e[1])
    return out / vol


B_num = strained([eta, eta, eta]) / (4.5 * eta**2) / GPA
C_num = strained([eta, -eta, 0]) / (2 * eta**2) / GPA
assert abs(B_num / B_avg - 1) < 1e-4 and abs(C_num / C_avg - 1) < 1e-4
assert abs(kappa - C_num / (9 * B_num)) < 1e-5

# ---- only one balanced set of bond tensions exists: the uniform one
net3 = network(3)
rig = np.zeros((108, 162))
for c in range(27):
    for i in range(4):
        rig[4 * c + i, 3 * c:3 * c + 3] -= TET[i]
        a = 27 + net3[0][c, i]
        rig[4 * c + i, 3 * a:3 * a + 3] += TET[i]
rank = np.linalg.matrix_rank(rig)
assert rank == 107 and np.max(np.abs(rig.sum(axis=0))) < 1e-12

# ---- hand estimate: only the four anions round one cation move
net6 = network(6)
step = 1e-3
e_shell = 0.0
for sign in (1, -1):
    ua = np.zeros((216, 3))
    ua[net6[0][0]] = sign * step * TET
    e = energy(np.zeros((216, 3)), ua, d * TET, net6, d, k_s, k_b, k_b)
    e_shell += 0.5 * (e[0] + e[1])
eps_shell = 2 * k_s * step**2 / e_shell
assert abs(eps_shell - 3 / (4 + 28 * kappa)) < 1e-4

# ---- one impurity, full energy, against the response formula
eps_imp = frac_imp = bend_imp = 0.0
for delta in (1e-3, -1e-3):
    L = np.full((216, 1), d)
    L[0] += delta
    o = relax(net6, L, k_s, k_b, k_b, d * TET, abs(delta), False)
    e_common = 2 * k_s * delta**2
    eps_imp += 0.5 * np.mean(o["r"][0] - d) / delta
    frac_imp += 0.5 * (o["stretch"] + o["bend"]) / e_common
    bend_imp += 0.5 * o["bend"] / e_common
eps_6 = epsilon(kappa, 6, 0)
h = 1e-3 * kappa
slope_6 = (epsilon(kappa + h, 6, 0) - epsilon(kappa - h, 6, 0)) / (2 * h)
assert abs(eps_imp - eps_6) < 1e-3
assert abs(frac_imp - (1 - eps_6)) < 1e-3
assert abs(bend_imp + kappa * slope_6) < 1e-3

# ---- infinite crystal: convergence, soft limit, monotonic fall
eps = epsilon(kappa)
assert abs(epsilon(kappa, 12) - epsilon(kappa, 20)) < 2e-3
assert eps > eps_shell
assert 1 - epsilon(1e-4) < 0.01
kap_list = [0.001, 0.01, 0.1, 0.3, 1.0]
eps_list = [epsilon(k) for k in kap_list]
assert np.all(np.diff(eps_list) < 0)

# ---- random alloy of 2000 atoms at the real mismatch
n_cell = 10
net = network(n_cell)
m = n_cell**3
is_in = np.zeros(m, int)
is_in[:round(x_in * m)] = 1
np.random.default_rng(7).shuffle(is_in)
L_all = L_nat[is_in][:, None]


def populations(o):
    ga, ind = o["r"][is_in == 0].ravel(), o["r"][is_in == 1].ravel()
    mid = 0.5 * (ga.mean() + ind.mean())
    wrong = (np.sum(ga > mid) + np.sum(ind < mid)) / (4 * m)
    return ga.mean(), ind.mean(), ga.std(), ind.std(), wrong


zero = np.zeros((m, 3))
common = energy(zero, zero, d * TET, net, L_all, k_s, k_b, k_b)
E0 = (common[0] + common[1]) / m
assert abs(E0 / (2 * k_s * x_in * (1 - x_in) * dL**2) - 1) < 1e-9
al = relax(net, L_all, k_s, k_b, k_b, d * TET, dL, True)
ga, ind, w_ga, w_in, wrong = populations(al)
sep = ind - ga
E_rel = (al["stretch"] + al["bend"]) / m
ga_lin = L_nat[0] + (1 - eps) * x_in * dL
in_lin = L_nat[1] - (1 - eps) * (1 - x_in) * dL
assert abs(sep / dL - eps) < 0.03
assert abs(ga - ga_lin) < 0.006 and abs(ind - in_lin) < 0.006
assert abs(E_rel / E0 - (1 - eps)) < 0.05
assert sep > 4 * max(w_ga, w_in)
a_vegard = 4 * d / np.sqrt(3)
a_rel = a_vegard * (1 + al["s"])
assert abs(a_rel / a_vegard - 1) < 0.005

# ---- same alloy with angles as stiff as bonds
st = relax(net, L_all, k_s, k_s, k_s, d * TET, dL, True)
ga1, in1, w_ga1, w_in1, wrong1 = populations(st)
assert abs((in1 - ga1) / dL - eps_list[-1]) < 0.05
assert wrong1 > wrong

# ---- neglected: unequal force constants of the two bonds
ks2, kb2 = stiffness(B_bin, C_bin)
kb_site = kb2[is_in]
kb_an = kb_site[net[1]]
un = relax(net, L_all, ks2[is_in][:, None], kb_site[:, None, None],
           0.5 * (kb_an[:, :, None] + kb_an[:, None, :]), d * TET, dL, True)
ga2, in2 = populations(un)[:2]

# ---- neglected: 1 % biaxial misfit on a (001) substrate
e_par = 0.01
c11, c12 = B_avg + 4 * C_avg / 3, B_avg - 2 * C_avg / 3
e_perp = -2 * c12 / c11 * e_par
F = (1 + al["s"]) * (1 + np.array([e_par, e_par, e_perp]))
bi = relax(net, L_all, k_s, k_b, k_b, d * TET * F, dL, False)
ga3, in3 = populations(bi)[:2]
shift_geo = d * (2 * e_par + e_perp) / 3
assert abs(ga3 - ga - shift_geo) < 0.0015
assert abs(in3 - ind - shift_geo) < 0.0015

# ---- neglected: vibration of the bond length (harmonic, mean cation mass)
mass_c = (1 - x_in) * 69.723 + x_in * 114.818
mass = np.repeat([mass_c, 74.922], 3) * sc.atomic_mass
ks_si = k_s * sc.e * 1e20
R, M = k_matrices(kappa, 12, 0.5)
root = 1 / np.sqrt(mass)
w2, V = np.linalg.eigh(ks_si * M * root[:, None] * root)
omega = np.sqrt(w2)
amp = np.sum(np.abs((R * root) @ V)**2, axis=1) / 4


def sigma_vib(T):
    f = sc.hbar / (2 * omega) / np.tanh(sc.hbar * omega / (2 * sc.k * T))
    return 1e10 * np.sqrt(np.mean(np.sum(amp * f, axis=1)))


G = R @ np.linalg.solve(M, R.conj().transpose(0, 2, 1))
G_bond = np.einsum("kii->k", G).real.mean() / 4
classical = 1e10 * np.sqrt(sc.k * 3000 / ks_si * G_bond)
assert abs(sigma_vib(3000) / classical - 1) < 0.01
sig0, sig300 = sigma_vib(1e-3), sigma_vib(300)
w_static = np.sqrt((1 - x_in) * w_ga**2 + x_in * w_in**2)


def overlap(sig):
    tot = np.hypot(sig, w_static)
    return sep / tot, 0.5 * erfc(sep / (2 * np.sqrt(2) * tot))


r0, o0 = overlap(sig0)
r300, o300 = overlap(sig300)

print(f"In fraction x = {x_in:.2f}")
print(f"natural Ga-As, In-As = {L_nat[0]:.2f}, {L_nat[1]:.2f} A")
print(f"natural difference = {dL:.2f} A; mean d = {d:.4f} A")
print(f"rough B (GaAs, InAs) = {B_bin[0]:.0f}, {B_bin[1]:.0f} GPa")
print(f"rough C' (GaAs, InAs) = {C_bin[0]:.0f}, {C_bin[1]:.0f} GPa")
print(f"mean B, C' used = {B_avg:.1f}, {C_avg:.1f} GPa")
print(f"k_s = {k_s:.3f} eV/A^2; k_b = {k_b:.4f} eV/A^2")
print(f"kappa = {kappa:.4f}; 1/kappa = {1/kappa:.1f}")
print(f"27-cell network: 108 bonds, 162 coordinates, rank {rank}")
print(f"epsilon, only first shell moves = {eps_shell:.3f}")
print(f"epsilon, one impurity in 216 cells, relaxed = {eps_imp:.4f}")
print(f"epsilon, same cell, response formula = {eps_6:.4f}")
print(f"energy fraction there: relaxed {frac_imp:.4f}, "
      f"1-epsilon {1-eps_6:.4f}")
print(f"bending fraction there: relaxed {bend_imp:.4f}, "
      f"formula {-kappa*slope_6:.4f}")
print(f"epsilon, infinite crystal = {eps:.4f}")
for k, e in zip(kap_list, eps_list):
    print(f"  kappa = {k:.3f}: epsilon = {e:.3f}")
print(f"linear theory Ga-As, In-As = {ga_lin:.4f}, {in_lin:.4f} A")
print(f"random alloy, {2*m} atoms: Ga-As = {ga:.4f}, In-As = {ind:.4f} A")
print(f"  separation = {sep:.4f} A; epsilon = {sep/dL:.3f}")
print(f"  static widths (std) Ga-As, In-As = {w_ga:.4f}, {w_in:.4f} A")
print(f"  bonds on wrong side of midpoint = {100*wrong:.2f} %")
print(f"  rms angle change = {np.degrees(al['angle']):.2f} degrees")
print(f"  lattice constant = {a_rel:.4f} A; Vegard = {a_vegard:.4f} A")
print(f"energy, common length = {1e3*E0:.1f} meV per cation")
print(f"energy, relaxed = {1e3*E_rel:.1f} meV per cation")
print(f"  stretching part = {1e3*al['stretch']/m:.1f} meV per cation")
print(f"  bending part = {1e3*al['bend']/m:.1f} meV per cation")
print(f"  relaxed/common = {E_rel/E0:.3f}")
print(f"stiff angles (kappa=1): Ga-As = {ga1:.4f}, In-As = {in1:.4f} A")
print(f"  separation = {in1-ga1:.4f} A; epsilon = {(in1-ga1)/dL:.3f}")
print(f"  static widths = {w_ga1:.4f}, {w_in1:.4f} A")
print(f"  bonds on wrong side of midpoint = {100*wrong1:.1f} %")
print(f"  energy = {1e3*(st['stretch']+st['bend'])/m:.1f} meV per cation")
print(f"unequal force constants: Ga-As = {ga2:.4f}, In-As = {in2:.4f} A")
print(f"  epsilon = {(in2-ga2)/dL:.3f}")
print(f"1 % biaxial misfit: normal strain = {100*e_perp:.2f} %")
print(f"  shift Ga-As, In-As = {ga3-ga:.4f}, {in3-ind:.4f} A")
print(f"  shift from geometry = {shift_geo:.4f} A")
print(f"vibration width: zero-point {sig0:.4f} A, 300 K {sig300:.4f} A")
print(f"separation/total width: 0 K {r0:.2f}, 300 K {r300:.2f}")
print(f"instantaneous lengths past midpoint: 0 K {100*o0:.1f} %, "
      f"300 K {100*o300:.1f} %")
print("no test failed")
```

It prints:

```
In fraction x = 0.53
natural Ga-As, In-As = 2.45, 2.62 A
natural difference = 0.17 A; mean d = 2.5401 A
rough B (GaAs, InAs) = 75, 58 GPa
rough C' (GaAs, InAs) = 33, 19 GPa
mean B, C' used = 66.5, 26.0 GPa
k_s = 7.304 eV/A^2; k_b = 0.3173 eV/A^2
kappa = 0.0434; 1/kappa = 23.0
27-cell network: 108 bonds, 162 coordinates, rank 107
epsilon, only first shell moves = 0.575
epsilon, one impurity in 216 cells, relaxed = 0.7097
epsilon, same cell, response formula = 0.7097
energy fraction there: relaxed 0.2903, 1-epsilon 0.2903
bending fraction there: relaxed 0.1808, formula 0.1808
epsilon, infinite crystal = 0.7138
  kappa = 0.001: epsilon = 0.990
  kappa = 0.010: epsilon = 0.907
  kappa = 0.100: epsilon = 0.548
  kappa = 0.300: epsilon = 0.338
  kappa = 1.000: epsilon = 0.181
linear theory Ga-As, In-As = 2.4758, 2.5971 A
random alloy, 2000 atoms: Ga-As = 2.4764, In-As = 2.5975 A
  separation = 0.1211 A; epsilon = 0.712
  static widths (std) Ga-As, In-As = 0.0132, 0.0119 A
  bonds on wrong side of midpoint = 0.00 %
  rms angle change = 2.27 degrees
  lattice constant = 5.8633 A; Vegard = 5.8661 A
energy, common length = 105.2 meV per cation
energy, relaxed = 30.2 meV per cation
  stretching part = 11.0 meV per cation
  bending part = 19.2 meV per cation
  relaxed/common = 0.288
stiff angles (kappa=1): Ga-As = 2.5242, In-As = 2.5547 A
  separation = 0.0305 A; epsilon = 0.179
  static widths = 0.0189, 0.0189 A
  bonds on wrong side of midpoint = 20.9 %
  energy = 86.3 meV per cation
unequal force constants: Ga-As = 2.4730, In-As = 2.5947 A
  epsilon = 0.716
1 % biaxial misfit: normal strain = -0.97 %
  shift Ga-As, In-As = 0.0090, 0.0086 A
  shift from geometry = 0.0087 A
vibration width: zero-point 0.0406 A, 300 K 0.0573 A
separation/total width: 0 K 2.85, 300 K 2.06
instantaneous lengths past midpoint: 0 K 7.7 %, 300 K 15.1 %
no test failed
```
